# Reduced Scaling Rate of Ni-Pt Alloys Under Nickel Supply Control

## Definitions and conventions

A flat, thick Ni-Pt alloy with bulk nickel mole fraction $N_0$ oxidizes at fixed temperature $T$ and outer oxygen pressure $p_{ext}$. Only NiO forms. The scale thickness $\xi$ and its parabolic constant $k$ are defined by

$$\xi^2=2kt,\qquad \frac{d\xi}{dt}=\frac{k}{\xi}. \tag{1}$$

The constant is $k_0$ for pure nickel and $k_{alloy}$ for the alloy, at the same $T$ and $p_{ext}$. The quantity sought is

$$\alpha=\frac{k_{alloy}}{k_0}.$$

It compares growth velocities at equal scale thickness. At equal time, thicknesses and velocities are both in the ratio $\sqrt\alpha$.

Let $p_{eq}$ be the oxygen pressure at which pure Ni and NiO coexist, and define

$$R=\frac{p_{eq}}{p_{ext}}<1,\qquad q=R^{1/n},$$

where $n$ is the defect exponent of NiO. The gas constant is $R_g$. Subscript $i$ denotes the metal/oxide interface. $V_{ox}$ is the volume of NiO per mole of nickel and $V_m$ the alloy volume per mole of atoms.

The model assumes local equilibrium, a compact adherent scale, no platinum in the oxide and a planar interface. The alloy is ideal, has a constant interdiffusion coefficient $D$, and has equal atomic volumes. Oxygen entry into the metal, and hence internal oxidation, is neglected.

## Transport through the oxide

Let $y$ point outward from the metal. Nickel ions carry charge $+2$, so their driving force contains the gradients of chemical and electrical potential. If electronic carriers are so mobile that their electrochemical potential is uniform, the two terms combine into the gradient of the chemical potential of neutral nickel, $\mu_{Ni}$:

$$J_{Ni}=-\frac{D_{Ni}}{V_{ox}R_gT}\frac{d\mu_{Ni}}{dy}. \tag{2}$$

Here $D_{Ni}$ is $R_gT$ times the molar nickel mobility. In nearly stoichiometric NiO, $\mu_{Ni}+\mu_O$ is constant and $d\mu_O=\tfrac12R_gT\,d\ln p$. Therefore $d\mu_{Ni}=-\tfrac12R_gT\,d\ln p$, and

$$J_{Ni}=\frac{D_{Ni}}{2V_{ox}}\frac{d\ln p}{dy}.$$

The flux is positive because oxygen pressure rises outward. With little storage of nickel in the scale, $J_{Ni}$ is independent of $y$. Integration over the thickness, with $d\xi/dt=V_{ox}J_{Ni}$, gives

$$k=\xi V_{ox}J_{Ni}=\frac12\int_{\ln p_i}^{\ln p_{ext}}D_{Ni}\,d\ln p. \tag{3}$$

Nickel moves through vacancies. Forming one doubly charged vacancy and two holes from half an oxygen molecule gives $[V][h]^2\propto p^{1/2}$. Neutrality, $[h]=2[V]$, then gives $[V]\propto p^{1/6}$, so $n=6$. Singly charged vacancies have $[V][h]\propto p^{1/2}$ and $[h]=[V]$, so $n=4$. Writing $D_{Ni}=D_1(p/p_{ext})^{1/n}$, the integral is

$$k=\frac{nD_1}{2}\left[1-\left(\frac{p_i}{p_{ext}}\right)^{1/n}\right]. \tag{4}$$

The reaction $2\mathrm{Ni}+\mathrm{O_2}=2\mathrm{NiO}$ fixes $a_i^2p_i=p_{eq}$, where $a_i$ is the nickel activity at the interface. Hence $(p_i/p_{ext})^{1/n}=qa_i^{-2/n}$. For pure nickel $a_i=1$. Dividing the two cases of (4) cancels $D_1$:

$$\alpha=\frac{1-qa_i^{-2/n}}{1-q}. \tag{5}$$

Solving for the activity, $a_i^{2/n}=q/[1-\alpha(1-q)]$. Raising this to the power $n/2$, with $q^{n/2}=\sqrt R$ and $a_i=N_i$ for an ideal alloy, gives

$$N_i(\alpha)=\sqrt R\,[1-\alpha(1-q)]^{-n/2}. \tag{6}$$

The interface thus holds at least the fraction $\sqrt R$. At that value $p_i=p_{ext}$ and the driving force across the oxide vanishes.

## Transport through the alloy

Let $x$ point into the metal from its original surface, with the remote metal at rest. The metal now begins at $x=X(t)$. With $P=1-N$ the platinum fraction,

$$J_{Pt}=-\frac{D}{V_m}\frac{\partial P}{\partial x},\qquad \frac{\partial P}{\partial t}=D\frac{\partial^2P}{\partial x^2}.$$

No platinum crosses the moving interface. Its flux relative to that interface, $J_{Pt}-P_i\dot X/V_m$, is therefore zero:

$$-D\left.\frac{\partial P}{\partial x}\right|_{X}=P_i\dot X. \tag{7}$$

Since all platinum stays in the metal and atomic volumes are equal, the lost metal volume corresponds to nickel alone. The oxide contains $X/V_m$ moles of nickel per unit area, so $\xi=(V_{ox}/V_m)X$. Parabolic growth then allows

$$X=2\gamma\sqrt{Dt},\qquad \gamma=\frac{V_m}{V_{ox}}\sqrt{\frac{k_{alloy}}{2D}}=\gamma_0\sqrt\alpha,\qquad \gamma_0=\frac{V_m}{V_{ox}}\sqrt{\frac{k_0}{2D}}. \tag{8}$$

Set $z=x/(2\sqrt{Dt})$ and seek $P(z)$. Then $\partial P/\partial t=-(z/2t)P'$ and $\partial^2P/\partial x^2=P''/(4Dt)$, so $P''=-2zP'$ and $P'\propto e^{-z^2}$. The solution equal to $P_i$ at $z=\gamma$ and to $P_0=1-N_0$ far away is

$$P=P_0+(P_i-P_0)\frac{\operatorname{erfc}z}{\operatorname{erfc}\gamma}. \tag{9}$$

Because $d\operatorname{erfc}z/dz=-(2/\sqrt\pi)e^{-z^2}$ and $\partial z/\partial x=1/(2\sqrt{Dt})$, condition (7) becomes

$$(P_i-P_0)\sqrt{\frac{D}{\pi t}}\,\frac{e^{-\gamma^2}}{\operatorname{erfc}\gamma}=P_i\gamma\sqrt{\frac Dt}.$$

Time cancels, so a constant $N_i$ is consistent with parabolic growth. Rearranging, with $P_i-P_0=N_0-N_i$,

$$F(\gamma)=\frac{N_0-N_i}{1-N_i},\qquad F(\gamma)=\sqrt\pi\,\gamma e^{\gamma^2}\operatorname{erfc}\gamma. \tag{10}$$

## The equation for the reduced rate

Combining (6), (8) and (10) gives one equation for $\alpha$:

$$\boxed{F(\gamma_0\sqrt\alpha)=\frac{N_0-N_i(\alpha)}{1-N_i(\alpha)}} \tag{11}$$

To count its roots, write $\operatorname{erfc}\gamma$ as an integral over $s$ from $\gamma$ to infinity and substitute $s=\gamma+u/(2\gamma)$:

$$F(\gamma)=\int_0^\infty\exp\left(-u-\frac{u^2}{4\gamma^2}\right)du.$$

This increases with $\gamma$, from 0 to 1. The derivative of the right side of (11) with respect to $N_i$ is $-(1-N_0)/(1-N_i)^2<0$, and $N_i$ rises with $\alpha$, so the right side falls. It is positive at $\alpha=0$ if $N_0>\sqrt R$, and reaches zero where $N_i=N_0$, that is, at

$$\alpha_{th}=\frac{1-qN_0^{-2/n}}{1-q}. \tag{12}$$

For $\sqrt R<N_0<1$ there is therefore one root, and it lies between 0 and $\alpha_{th}$. For $N_0\le\sqrt R$ the bulk alloy cannot drive growth of NiO.

For implementation, bracket the root by these endpoints and use bisection or another bracketed method. Evaluate $e^{\gamma^2}\operatorname{erfc}\gamma$ as the scaled complementary error function, since its separate factors overflow and underflow at large $\gamma$.

## Supply control and its limits

Define $\gamma_L$ by

$$F(\gamma_L)=\frac{N_0-\sqrt R}{1-\sqrt R}. \tag{13}$$

At the root $N_i>\sqrt R$, so $F(\gamma)<F(\gamma_L)$ and

$$\alpha<\left(\frac{\gamma_L}{\gamma_0}\right)^2. \tag{14}$$

Let $\gamma_0\to\infty$ at fixed $N_0$, $R$ and $n$. The bound forces $\alpha\to0$, then (6) gives $N_i\to\sqrt R$, and (10) gives $\gamma\to\gamma_L$. The supply-limited result is

$$\alpha\simeq\left(\frac{\gamma_L}{\gamma_0}\right)^2,\qquad k_{alloy}\simeq2D\gamma_L^2\left(\frac{V_{ox}}{V_m}\right)^2. \tag{15}$$

The oxide constant $k_0$ has cancelled from $k_{alloy}$. A more conductive scale lowers $\alpha$ by raising its denominator; it does not bring nickel to the interface faster. Outer pressure enters through $\sqrt R$ alone.

The error of (15) follows by linearizing (10) about $\gamma_L$. Differentiation gives $F'=F/\gamma+2\gamma F-2\gamma$, so for small $N_i-\sqrt R$,

$$1-\frac{\alpha}{(\gamma_L/\gamma_0)^2}\simeq\frac{2(1-N_0)(N_i-\sqrt R)}{\gamma_LF'(\gamma_L)(1-\sqrt R)^2}. \tag{16}$$

The supply limit can therefore be accurate even when $\alpha$ is not small, provided that the interface nickel fraction is small enough.

For a nickel-poor alloy under supply control, with $\sqrt R\ll N_0\ll1$, expand $F=\sqrt\pi\gamma-2\gamma^2+O(\gamma^3)$. Setting $F=N_0$ gives $\gamma_L=(N_0/\sqrt\pi)(1+2N_0/\pi+\cdots)$, and hence

$$\alpha\simeq\frac{2DN_0^2}{\pi k_0}\left(\frac{V_{ox}}{V_m}\right)^2\left(1+\frac{4N_0}{\pi}\right). \tag{17}$$

The leading rate is quadratic in $N_0$ because the parabolic constant is proportional to the square of the nickel uptake.

In the opposite limit, $\gamma_0\to0$, equation (11) requires $N_i\to N_0$ and $\alpha\to\alpha_{th}$: the oxide controls growth. If $\alpha_{th}$ is close to one, the two regimes meet near $\gamma_L=\gamma_0$, where the bound in (14) reaches one. The corresponding bulk composition is

$$N_c=\sqrt R+(1-\sqrt R)F(\gamma_0). \tag{18}$$

## Worked example: Ni-50 at.% Pt

The parameters are rough values for about 1273 K: $k_0=2.5\times10^{-11}$ cm²/s, $D=3\times10^{-12}$ cm²/s, $p_{eq}=4\times10^{-8}$ Torr and $p_{ext}=760$ Torr. The molar volumes are $V_m=7.85$ and $V_{ox}=11.2$ cm³/mol, and $n=6$. Then

$$R=\frac{4\times10^{-8}}{760}=5.26\times10^{-11},\quad \sqrt R=7.25\times10^{-6},\quad q=0.0194,$$

$$\gamma_0=\frac{7.85}{11.2}\sqrt{\frac{2.5\times10^{-11}}{6\times10^{-12}}}=1.431.$$

Bracketed numerical solution of (11) gives $\gamma=0.4327$, so

$$\alpha=\left(\frac{0.4327}{1.431}\right)^2=0.091,\qquad k_{alloy}=2.29\times10^{-12}\ \mathrm{cm^2/s}.$$

The interface nickel fraction is $9.62\times10^{-6}$. Equation (16), with $F'(\gamma_L)=0.723$, puts the relative error of the supply limit at $7.6\times10^{-6}$. The interface oxygen pressure is $p_{eq}/N_i^2\approx430$ Torr, more than half the outer pressure. Depletion has removed most of the driving force across the oxide. These numbers describe the planar solution; the last section shows that at this composition it is a reference state rather than a stable morphology.

After 100 h, or $3.6\times10^5$ s, equation (1) gives a scale of 12.8 µm on the alloy and 42.4 µm on pure nickel. The metal recedes by $12.8\times7.85/11.2=9.0$ µm. From (9), the platinum excess falls to 1% of its interface value 32 µm below the interface. Adding the 9 µm of recession, the semi-infinite model is adequate for this exposure if at least about 41 µm of original metal lies behind each oxidizing face.

Solving (11) at other compositions, with all other parameters fixed, gives:

| $N_0$ | $\alpha$ | $(\gamma_L/\gamma_0)^2$ | $N_i$ |
|---|---|---|---|
| 0.10 | 0.00178 | 0.00178 | $7.3\times10^{-6}$ |
| 0.30 | 0.0219 | 0.0219 | $7.7\times10^{-6}$ |
| 0.50 | 0.0915 | 0.0915 | $9.6\times10^{-6}$ |
| 0.70 | 0.326 | 0.326 | $2.3\times10^{-5}$ |
| 0.80 | 0.675 | 0.675 | $1.9\times10^{-4}$ |
| 0.90 | 0.992 | 1.82 | 0.36 |
| 0.95 | 0.997 | 4.21 | 0.68 |

Equation (18) places the crossover at $N_c=0.845$. Above it the third column is still a bound, but it exceeds one and becomes a progressively poorer estimate of the rate. At $N_0=0.90$ the interface is strongly depleted, yet $\alpha$ is close to one: in (5), $q$ is small and $N_i^{-1/3}$ is only about 1.4. Depletion alone is therefore not evidence of supply control.

The dilute formula (17) gives 0.00175 at $N_0=0.10$, close to the tabulated value. At $N_0=0.50$ it gives 0.064, about 30% below the full result, so (13) must be solved there.

Lowering $p_{ext}$ to 7.6 Torr at fixed $T$, $D$ and $D_{Ni}(p)$ multiplies $k_0$ by

$$\left(\frac{7.6}{760}\right)^{1/6}\frac{1-0.0417}{1-0.0194}=0.454.$$

The alloy constant for $N_0=0.50$ changes by a factor of 0.9996. Under oxide control, (4) with $D_1\propto p_{ext}^{1/n}$ and fixed $p_i$ makes the rate vary at least as strongly as $p_{ext}^{1/n}$. A much weaker pressure dependence is thus a signature of supply control within this model. The converse holds only for $\sqrt R\ll N_0$ and only if both pressures leave the alloy below $N_c$, which falls with $k_0$: at $N_0=0.80$ the same pressure drop multiplies $k_{alloy}$ by 0.65.

## Corrections for a real alloy

**Variable diffusivity.** When $D$ depends on composition, (9) no longer applies. Use instead a coordinate $m$ that counts platinum, $dm=(1-N)dx$, with $m=0$ at the interface. The nickel flux relative to platinum is $J_{Ni}-(N/P)J_{Pt}=J_{Ni}/P$, because $J_{Pt}=-J_{Ni}$ and $N+P=1$. Since $\partial/\partial x=P\,\partial/\partial m$, conservation of $r=N/(1-N)$, the nickel-to-platinum ratio, reads

$$\frac{\partial r}{\partial t}=\frac{\partial}{\partial m}\left(D\frac{\partial N}{\partial m}\right).$$

With $\eta=m/\sqrt t$ and $w=D\,dN/d\eta$, this becomes $dw/d\eta=-(\eta/2)\,dr/d\eta$. At $\eta=0$, $N=N_i(\alpha)$. Equating nickel loss to oxide growth gives $w(0)=(V_m/V_{ox})\sqrt{\alpha k_0/2}$. Numerical integration outward, with $\alpha$ adjusted until $N\to N_0$, gives the rate.

Take $D=3\times10^{-12}\times10^{\pm(N-0.5)}$ cm²/s, which keeps the bulk value fixed at $N_0=0.50$. A tenfold rise from platinum to nickel gives $\alpha=0.048$; a tenfold fall gives 0.19. The depleted layer lies on the platinum-rich side of the bulk composition, where $D$ is respectively lower or higher than in the bulk.

**Unequal atomic volumes.** For constant partial volumes $V_{Ni}$ and $V_{Pt}$, apply (7) to the platinum volume fraction in the frame without net volume flow, with $D$ constant. Platinum volume is conserved, so the lost volume is that of the oxidized nickel and $X=V_{Ni}\xi/V_{ox}$. Equation (10) then holds with mole fractions replaced by volume fractions, and $V_{Ni}$ replaces $V_m$ in $\gamma_0$. With $V_{Ni}=6.6$ and $V_{Pt}=9.1$ cm³/mol, the bulk nickel volume fraction is $6.6/15.7=0.42$. The result is $\alpha=0.077$, which is 16% below the equal-volume value.

**Grain boundaries.** Square columnar grains of side $d$ have a boundary area fraction $2\delta/d$, where $\delta$ is the boundary width. If gradients in grain and boundary were equal, the ratio of boundary flux to lattice flux would be $2\delta D_{gb}/(dD)$. For $\delta=0.5$ nm, $d=500$ µm and an assumed $D_{gb}/D=10^5$, this is 0.20. By (15), $\alpha$ would then rise by 20% to 0.11. The gradients are nearly equal when lateral diffusion evens out the composition across each grain, as it does for $d\ll\sqrt{Dt}$. Here $\sqrt{Dt}$ is only about 10 µm after 100 h, so this condition is not met, and the 20% illustrates the equal-gradient case rather than predicting the rate for these grains. Finer grains satisfy the condition better and would matter more, since the flux ratio varies as $1/d$.

**Activity and defect charge.** Consider $\ln a=\ln N+w_r(1-N)^2$, with an interaction energy of $-0.20$ eV, so that $w_r=-1.82$ at 1273 K. With $D$ held fixed, $\alpha$ falls by 0.02%. Changing $n$ from 6 to 4 at fixed $k_0$ leaves $\alpha$ at 0.091. Both changes act through $N_i$, which remains far below $N_0$. The interaction matters more through $D$: the thermodynamic factor $1-2w_rN(1-N)$ is 1.91 at $N=0.5$ and 1 in platinum. With constant atomic mobility and the bulk value of $D$ kept, this variation gives $\alpha=0.0725$, which is 21% lower.

For an actual Ni-Pt specimen, the chosen $k_0$ and $D$ are order-of-magnitude inputs: oxide purity and microstructure affect the former, alloy composition the latter. Among the corrections sized here, composition-dependent diffusion is the largest, changing the rate by about a factor of two for the assumed tenfold variation. A quantitative prediction therefore needs $D(N)$ down to nearly pure platinum. Two assumptions are weakest where supply controls the rate. The first is planarity. A protrusion of oxide into the metal shortens the nickel path in the alloy and lengthens it in the oxide. For ripples short compared with the scale and the depleted layer, with the oxide following the metal surface, the protrusion decays only if the alloy conducts nickel better than the oxide at the interface (Wagner's criterion):

$$\frac{N_i}{1-N_i}\,\frac{D\,V_{ox}}{D_{Ni}(p_i)\,V_m}>1,\qquad D_{Ni}(p_i)=\frac{2k_0}{n(1-q)}\left(\frac{p_i}{p_{ext}}\right)^{1/n}.$$

With the parameters above the left side is $5\times10^{-6}$ at $N_0=0.50$, $3\times10^{-4}$ at 0.80 and 10 at 0.90, and it passes one near $N_0=0.855$, close to $N_c$. An interface energy of 1 J/m² at $N_0=0.50$ stabilizes only wavelengths below about 3 nm. The supply-controlled rows of the table are therefore planar reference values for an interface that tends to roughen. The second assumption is that no oxygen enters the metal. At $N_0=0.50$ the interface pressure of 430 Torr far exceeds the $p_{eq}/N_0^2=1.6\times10^{-7}$ Torr at which the bulk alloy coexists with NiO. If oxygen diffuses in the metal at least as fast as $D$, the metal below the interface is supersaturated in NiO by a factor above $10^4$, and only a low oxygen permeability of the platinum-rich layer limits internal oxidation. Where either assumption fails, (11) does not describe the growth, and the estimates above do not bound the error.

Numbers in the example were calculated in double precision.
